# Fundamental and second harmonic of a reversible AC voltammogram

**Student:** A small sine wave rides on a dc potential. The claim is that the current at the drive frequency traces a bell centred on the half-wave potential, while the current at twice that frequency vanishes there. What has to be assumed?

**Lecturer:** These premises:

1. The reaction is $\mathrm{O}+n\,\mathrm{e^-}\rightleftharpoons\mathrm{R}$ with both species dissolved. At $t=0$ the solution holds O at uniform concentration $c$ and no R.
2. Transport is semi-infinite planar diffusion, with constants $D_O$ and $D_R$, to an electrode of area $A$.
3. The couple is reversible: at every instant the surface concentrations obey the Nernst equation with formal potential $E^{0\prime}$,
$$E=E^{0\prime}+\frac{RT}{nF}\ln\frac{c_O(0,t)}{c_R(0,t)} .$$
Here $E$ is the potential across the interface, so ohmic drop is left out.
4. The potential is $E(t)=E_{dc}+\Delta E\sin\omega t$. The amplitude $\Delta E$ is half the peak-to-peak value. At each point of the voltammogram $E_{dc}$ is held constant until aperiodic currents have died away.
5. Oxidation current is positive, and $I$ denotes the faradaic current.

## The surface concentration has no memory

**Student:** Each surface concentration depends on the whole history of the current. Why should either one follow the potential instantaneously?

**Lecturer:** Diffusion ties the two together. Let $\phi=c_O-c$ be the excess of O, and let $j=I/(nFA)$ be the flux of O leaving the electrode. Since $\phi$ starts at zero, the Laplace transform of Fick's second law is
$$s\,\tilde\phi=D_O\frac{d^2\tilde\phi}{dx^2},\qquad \tilde\phi(x,s)=\tilde\phi(0,s)\,e^{-x\sqrt{s/D_O}} .$$
The growing exponential is dropped because $\phi$ vanishes far from the electrode. Fick's first law at the surface then gives
$$\tilde j=-D_O\left.\frac{d\tilde\phi}{dx}\right|_{x=0}=\sqrt{sD_O}\,\tilde\phi(0,s).$$
Every O produced consumes one R, so the flux of R leaving the electrode is $-j$. The same argument gives
$$-\tilde j=\sqrt{sD_R}\,\tilde c_R(0,s).$$
Add the two lines and divide by $\sqrt s$:
$$\sqrt{D_O}\,\tilde\phi(0,s)+\sqrt{D_R}\,\tilde c_R(0,s)=0 .$$
This holds for every $s$, so in the time domain
$$\sqrt{D_O}\,c_O(0,t)+\sqrt{D_R}\,c_R(0,t)=\sqrt{D_O}\,c .$$

**Student:** The history has cancelled from the sum. Together with the Nernst equation, I now have two algebraic equations for two concentrations.

**Lecturer:** Solve them with the half-wave potential defined as
$$E_{1/2}=E^{0\prime}+\frac{RT}{nF}\ln\sqrt{\frac{D_R}{D_O}},\qquad \theta(t)=\frac{nF[E(t)-E_{1/2}]}{RT}.$$
The Nernst equation becomes
$$\frac{\sqrt{D_O}\,c_O(0,t)}{\sqrt{D_R}\,c_R(0,t)}=e^{\theta}.$$
Use it to eliminate $c_R$ from the sum, which turns into $c_O(0,t)\,(1+e^{-\theta})=c$. Hence
$$c_O(0,t)=c\,f(\theta),\qquad f(\theta)=\frac{1}{1+e^{-\theta}} .$$
The constant $D_R$ now enters through $E_{1/2}$ alone. I write $D$ for $D_O$ from here on.

## From concentration to current

**Student:** The current still has memory, because $\tilde j=\sqrt{sD}\,\tilde\phi(0,s)$ is not a multiplication in time.

**Lecturer:** Then follow the memory explicitly. Write $\sqrt s\,\tilde\phi=s\,(\tilde\phi/\sqrt s)$ and note that $1/\sqrt s$ is the transform of $1/\sqrt{\pi t}$. The convolution theorem gives
$$j(t)=\sqrt D\,\frac{d}{dt}\int_0^t\frac{\phi(0,\tau)}{\sqrt{\pi(t-\tau)}}\,d\tau .$$
The factor $s$ becomes a plain derivative because the integral is zero at $t=0$ for bounded $\phi$.

Feed in one oscillating component, $\phi(0,t)=e^{ik\omega t}$ with $k$ a positive integer. Shift the integration variable and differentiate:
$$\frac{j(t)}{\sqrt D}=\frac{1}{\sqrt{\pi t}}+ik\omega\,e^{ik\omega t}\int_0^t\frac{e^{-ik\omega\tau}}{\sqrt{\pi\tau}}\,d\tau .$$
For $\mathrm{Re}\,a>0$,
$$\int_0^\infty \frac{e^{-a\tau}}{\sqrt{\pi\tau}}\,d\tau=\frac{1}{\sqrt a},$$
and the limit $a\to ik\omega$ gives $1/\sqrt{ik\omega}$ with the principal root. As $t$ grows, the first term fades and the integral converges, so
$$j(t)\to\sqrt{ik\omega D}\;e^{ik\omega t}=\sqrt{k\omega D}\;e^{i(k\omega t+\pi/4)} .$$
Each harmonic of the surface concentration is multiplied by $\sqrt{k\omega D}$ and advanced by $\pi/4$, which is 45 degrees of its own cycle.

**Student:** A voltammogram has many dc points. Measuring one point leaves depleted solution for the next. Doesn't that spoil the result?

**Lecturer:** It adds an aperiodic current that dies away. Suppose the present $E_{dc}$ was set at time $t_0$. Extend the present surface signal back to $t=0$ and call the difference between the true signal and this extension $\delta(\tau)$. It is bounded, and it is zero after $t_0$. For $t>t_0$ the derivative can be taken inside the integral, and $\delta$ contributes
$$-\frac{\sqrt D}{2\sqrt\pi}\int_0^{t_0}\frac{\delta(\tau)}{(t-\tau)^{3/2}}\,d\tau ,$$
which tends to zero as $t$ grows. The constant part of the extended signal contributes a current proportional to $1/\sqrt{\pi t}$, which also dies away. Premise 4 lets us wait for both.

## Expanding in the amplitude

**Student:** So the task is to find the harmonics of $f(\theta(t))$.

**Lecturer:** Put
$$u=\frac{nF(E_{dc}-E_{1/2})}{RT},\qquad \varepsilon=\frac{nF\,\Delta E}{RT},\qquad \theta=u+\varepsilon\sin\omega t .$$
For small $\varepsilon$, Taylor's theorem gives
$$f(\theta)=f(u)+\varepsilon f'(u)\sin\omega t+\frac{\varepsilon^2}{2}f''(u)\sin^2\omega t+O(\varepsilon^3).$$
Multiply the numerator and denominator of $f'$ by $e^{u}$ to obtain
$$f'(u)=\frac{e^{-u}}{(1+e^{-u})^2}=\frac{1}{(e^{u/2}+e^{-u/2})^2}=\frac{1}{4\cosh^2(u/2)} .$$
Differentiate once more:
$$f''(u)=-\frac{\sinh(u/2)}{4\cosh^3(u/2)} .$$
With $\sin^2\omega t=\tfrac12(1-\cos2\omega t)$, the oscillating parts of $c_O(0,t)/c$ are
$$\frac{\varepsilon}{4\cosh^2(u/2)}\sin\omega t\qquad\text{and}\qquad \frac{\varepsilon^2\sinh(u/2)}{16\cosh^3(u/2)}\cos2\omega t .$$

**Student:** Higher powers of the sine also contain low harmonics. Could the cubic term alter the second harmonic at the same order?

**Lecturer:** No. The power $\sin^m\omega t$ contains harmonics $m,\,m-2,\,m-4,\dots$, all with the parity of $m$. The cubic term therefore corrects the fundamental at order $\varepsilon^3$ and leaves the second harmonic alone. The next correction to the second harmonic is of order $\varepsilon^4$. Both expressions are the leading ones for small $\varepsilon$ at fixed $u$.

## The fundamental

**Student:** Then I multiply the first component by $nFAc\sqrt{\omega D}$ and advance it by $\pi/4$:
$$I_{\omega}(t)=\frac{n^2F^2A\,c\,\sqrt{\omega D}\,\Delta E}{4RT\cosh^2(u/2)}\,\sin\!\left(\omega t+\frac{\pi}{4}\right).$$
One factor $n$ comes from the charge per reacting ion and the other from $\varepsilon$.

**Lecturer:** That is the first result. Since $\cosh$ has its minimum at zero, the amplitude peaks at $u=0$, which is $E_{dc}=E_{1/2}$. Now find the width at half height.

**Student:** Half height requires $\cosh^2(u/2)=2$, so $u/2=\pm\ln(\sqrt2+1)$. The full width is
$$W=4\ln(1+\sqrt2)\,\frac{RT}{nF}.$$
The coefficient is 3.53. Neither the frequency nor the diffusion constant appears in it.

## The second harmonic

**Lecturer:** For the second component the diffusion factor is $\sqrt{2\omega D}$:
$$I_{2\omega}(t)=\frac{n^3F^3A\,c\,\sqrt{2\omega D}\,\Delta E^2}{16R^2T^2}\,\frac{\sinh(u/2)}{\cosh^3(u/2)}\,\cos\!\left(2\omega t+\frac{\pi}{4}\right).$$

**Student:** It vanishes at $u=0$ because $\sinh 0=0$. But you dropped terms of order $\varepsilon^4$. Perhaps they fill in the null.

**Lecturer:** A symmetry forbids it. At $u=0$ we have $\theta=\varepsilon\sin\omega t$, which changes sign after half a period. The function $f(\theta)-\tfrac12$ is odd, so it changes sign too. An even harmonic repeats after half a period, so its coefficient must be zero. Under our premises the null stays at $E_{1/2}$ for any amplitude.

**Student:** And the extrema?

**Lecturer:** Set $y=u/2$ and differentiate:
$$\frac{d}{dy}\frac{\sinh y}{\cosh^3y}=\frac{\cosh^2y-3\sinh^2y}{\cosh^4y}.$$
This is zero when $\tanh^2y=\tfrac13$. Combined with $\cosh^2y-\sinh^2y=1$, it means $\cosh^2y=\tfrac32$ and $\sinh^2y=\tfrac12$. Then $\cosh u=2\cosh^2y-1=2$, and
$$u=\pm\ln(2+\sqrt3).$$
The derivative is positive between these points and negative outside them, so the positive root is a maximum and the negative root a minimum. At the maximum
$$\frac{\sinh y}{\cosh^3y}=\frac{1/\sqrt2}{(3/2)^{3/2}}=\frac{2}{3\sqrt3}.$$

**Student:** An instrument that records magnitude would show two positive lobes, not a maximum and a minimum.

**Lecturer:** Yes, and they are equal in height because $\sinh y/\cosh^3 y$ is odd. The sign is carried by the phase, which jumps by $\pi$ as $E_{dc}$ crosses $E_{1/2}$. Dividing the two peak amplitudes gives
$$\frac{|I_{2\omega}|_{\max}}{|I_{\omega}|_{\max}}=\sqrt2\cdot\frac{\varepsilon}{4}\cdot\frac{2}{3\sqrt3}=\frac{\varepsilon}{3\sqrt6}.$$

**Student:** If the second harmonic is weaker at small amplitude, what does it buy me?

**Lecturer:** Add one model element: a constant capacitance $C$ in parallel with the faradaic path. Its current is
$$C\frac{dE}{dt}=\omega C\,\Delta E\cos\omega t .$$
It has a component at $\omega$ and none at $2\omega$. The measured fundamental is therefore a sum of faradaic and charging parts, while the second harmonic remains faradaic. In the fundamental, the component in phase with $\sin\omega t$ is also free of charging current, and it equals the faradaic amplitude divided by $\sqrt2$.

## Hexaammineruthenium on glassy carbon

**Student:** Let's put in numbers for $\mathrm{Ru(NH_3)_6^{3+}}+\mathrm{e^-}\rightleftharpoons\mathrm{Ru(NH_3)_6^{2+}}$ on a glassy carbon disk. The charges give $n=1$.

**Lecturer:** We assume that this cell obeys the premises above, including reversibility. The conditions are 35 Hz, 298.15 K, an amplitude of 5 mV, a disk diameter of 3 mm and a bulk concentration of 1 mol m⁻³. For the diffusion constant of the trivalent ion we take an assumed value of 10⁻⁵ cm² s⁻¹. The currents are then those of the model.

**Student:** The angular frequency is $\omega=2\pi\nu$, with $\nu$ the frequency in hertz, which gives 220 s⁻¹. The area is 0.0707 cm², and $\varepsilon$ is 0.195. At $E_{1/2}$ the fundamental has an amplitude of 15.6 µA, and its width at half height is 90.6 mV.

**Lecturer:** The second harmonic is null at $E_{1/2}$. Its lobes lie 33.8 mV on either side, each with an amplitude of 0.412 µA. The ratio of the two peak amplitudes is 0.0265, in agreement with $\varepsilon/(3\sqrt6)$.

**Student:** You truncated a Taylor series. Is this $\varepsilon$ small enough?

**Lecturer:** Test it by taking the Fourier coefficients of the full function $f$, with $p=\omega t$:
$$b_1=\frac1\pi\int_0^{2\pi}f(\varepsilon\sin p)\sin p\,dp,\qquad a_2=\frac1\pi\int_0^{2\pi}f(u_m+\varepsilon\sin p)\cos2p\,dp,$$
where $u_m=\ln(2+\sqrt3)$. The sine is unchanged under $p\to\pi-p$, so the companion coefficients of $\cos p$ and $\sin2p$ vanish. The untruncated amplitudes are therefore $nFAc\sqrt{\omega D}\,b_1$ and $nFAc\sqrt{2\omega D}\,a_2$. They come to 15.5 µA and 0.411 µA, which lie below the leading-order values by 0.24 and 0.32 percent.